# Piezoelectric and Deformation-Potential Coupling to Acoustic Phonons in a Monolayer, part 2

In a monolayer such as MoS$_2$, acoustic phonons scatter electrons through the deformation potential $\Xi$ and the piezoelectric field. How do the two couplings depend on the phonon wavevector $q$, and what scattering rate do they give?

The algebra uses atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$. An electron has charge $-1$ and energy $V=-\phi$ in a potential $\phi$. Example energies are in eV and lengths in nm.

The phonon has displacement amplitude $u$, frequency $\omega=vq$ and angle $\theta$ from the polar axis. It is longitudinal (LA) or transverse (TA), with velocity $v_L$ or $v_T$. The layer has area $S$, mass density $\rho$, stiffnesses $C_L=\rho v_L^2$ and $C_T=\rho v_T^2$, piezoelectric constant $e_{11}$ and in-plane polarizability per area $\chi$. The surroundings have mean dielectric constant $\kappa$.

The bound charge per area $\sigma$ is $e_{11}q^2u\cos3\theta$ for LA and $-e_{11}q^2u\sin3\theta$ for TA. Its potential at the layer is

$$\phi_0=\frac{2\pi\sigma}{q(\kappa+r_0q)},\qquad r_0=2\pi\chi.\tag{4}$$

The piezoelectric coupling energy and the squared electron energies are

$$A(q)=\frac{2\pi e_{11}}{\kappa+r_0q},\tag{5}$$

$$|V_{LA}|^2=q^2|u|^2[\Xi^2+A^2(q)\cos^23\theta],\qquad |V_{TA}|^2=q^2|u|^2A^2(q)\sin^23\theta.\tag{7}$$

The matrix element $M$, without its occupation factor, is $V$ with $u$ replaced by $u_0=(2\rho S\omega)^{-1/2}$. With no carriers or gate, both parts of $|M|$ vary as $q^{1/2}$ as $q\to0$, wherever the angular factor is not zero. This is the leading law, or equality of powers. With $x=r_0q/\kappa$, the piezoelectric part has the local exponent

$$p(q)=\frac{d\ln|M^{pz}|}{d\ln q}=\frac12-\frac{x}{1+x}.\tag{10}$$

With a grounded gate at height $d$ and the same $\kappa$ on both sides,

$$\phi_0=\frac{2\pi\sigma}{q}\left[\frac{\kappa}{1-e^{-2qd}}+r_0q\right]^{-1}.\tag{11}$$

Below about $q=1/(2d)$ the piezoelectric element of an empty layer then goes over to $q^{3/2}$, while the deformation element keeps $q^{1/2}$.

The "opening numbers" of the example are LA matrix elements times $\sqrt S$, at $\theta=0$. From $q=0.01$ to $0.04$ nm$^{-1}$, the deformation element grows from $4.86\times10^{-4}$ to $9.72\times10^{-4}$ eV nm, and the piezoelectric one from $6.54\times10^{-4}$ to $1.277\times10^{-3}$ eV nm.

### Mobile carriers

Carriers respond to the total energy $V_{\rm tot}$ that they feel, whatever its origin. They are assumed to follow the wave as they would follow a static potential. For long waves the change of their density is then $\delta n=-\Pi V_{\rm tot}$, with $\Pi=\partial n/\partial\mu_c$ and $\mu_c$ the chemical potential. Their added charge is $-\delta n=\Pi V_{\rm tot}$. By (4) it changes the electron energy by $-2\pi\Pi V_{\rm tot}/[q(\kappa+r_0q)]$. Hence

$$V_{\rm tot}=V_{\rm bare}-\frac{2\pi\Pi}{q(\kappa+r_0q)}V_{\rm tot},$$

$$V_{\rm tot}=V_{\rm bare}\left[1+\frac{2\pi\Pi}{q(\kappa+r_0q)}\right]^{-1}.\tag{12}$$

When $q$ is far below both $q_s=2\pi\Pi/\kappa$ and $\kappa/r_0$, the factor is close to $q/q_s$. It multiplies the whole bare energy. The two occupied valleys are related by time reversal and have the same $\Xi$, so the deformation part is screened like the piezoelectric part. The leading powers are then:

| Situation, small $q$, static response | Piezoelectric | Deformation |
|---|---|---|
| No carriers, no gate | $q^{1/2}$ | $q^{1/2}$ |
| Gate, no carriers | $q^{3/2}$ | $q^{1/2}$ |
| Carriers, no gate | $q^{3/2}$ | $q^{3/2}$ |

Without a gate, static screening thus removes the power $q^{1/2}$ but keeps the equality, provided that both parts are screened. With carriers and a gate together, the screening factor tends to a constant for $qd\ll1$, and the powers are again $3/2$ and $1/2$. A calculation that screens the piezoelectric part and leaves $\Xi$ bare removes the equality by its own choice of model.

Static screening has a lower limit in $q$, because carriers that collide often need time to rearrange. If they diffuse with constant $D_c$, a wave of velocity $v$ replaces $\Pi$ in (12) by $\Pi D_cq/(D_cq-iv)$. For $q\ll v/D_c$ this is proportional to $q$. Without a gate the screening factor then tends to a constant, and both powers return to $1/2$. The row with carriers and no gate therefore applies only to wavevectors well above $v/D_c$ and still far below both $q_s$ and $\kappa/r_0$. If $q_s$ is not much larger than $v/D_c$, no such range exists and the power $3/2$ is never reached.

If the dielectric on each side is several times thicker than $1/q$, or reaches up to the gate, the range in which the unscreened law can be used is

$$\max\left(q_s,\frac{1}{2d}\right)\ll q\ll\frac{\kappa}{r_0}.\tag{13}$$

### Scattering rate of the leading law

Take a parabolic, isotropic valley of mass $m$ and nondegenerate carriers at temperature $T$. Two approximations are made: the phonon energy is small compared with the carrier energy (elastic scattering), and small compared with $k_BT$ (equipartition). The occupation $N$ and the emission factor $N+1$ are then both close to $k_BT/\omega$. The golden rule for scattering from $\mathbf k$ to $\mathbf k'$ contains absorption and emission, which together give

$$2\pi\,\frac{2k_BT}{\omega}\,|M|^2\,\delta(E'-E).$$

For one branch write $|M|^2=q^2B^2/(2\rho S\omega)$, where $B^2$ is $\Xi^2+A^2\cos^23\theta$ or $A^2\sin^23\theta$. Since $\rho\omega^2=Cq^2$, the expression becomes

$$\frac{2\pi k_BT}{S}\,\frac{B^2}{C}\,\delta(E'-E).$$

The powers of $q$ have cancelled, apart from those in $A(q)$. This is the consequence of the common $q^{1/2}$ law for transport: with $A(q)$ replaced by $A(0)$, each coupling scatters with a strength that does not depend on the wavevector magnitude.

The sum over final states keeps spin and valley fixed, and

$$\sum_{\mathbf k'}\delta(E'-E)=\frac{Sm}{2\pi}\int\frac{d\varphi'}{2\pi}.$$

The rate from direction $\varphi$ into the interval $d\varphi'/(2\pi)$ is therefore $mk_BT\,G$, with

$$G=\frac{\Xi^2+A^2\cos^23\theta}{C_L}+\frac{A^2\sin^23\theta}{C_T}.$$

For equal lengths of $\mathbf k$ and $\mathbf k'$, the transfer $\mathbf k'-\mathbf k$ is perpendicular to the bisector of the two directions. Up to a reversal, which leaves $G$ unchanged, $\theta=(\varphi+\varphi')/2+\pi/2$. Then $6\theta=3(\varphi+\varphi')+3\pi$, so $\cos6\theta=-\cos3(\varphi+\varphi')$. With $\cos^23\theta=\frac12(1+\cos6\theta)$ and $\sin^23\theta=\frac12(1-\cos6\theta)$,

$$G=G_0-G_1\cos3(\varphi+\varphi'),$$

$$G_0=\frac{\Xi^2+A^2/2}{C_L}+\frac{A^2/2}{C_T},\qquad G_1=\frac{A^2}{2}\left(\frac1{C_L}-\frac1{C_T}\right).$$

A weak electric field in direction $\varphi_F$ drives a change of the distribution proportional to $\cos(\varphi-\varphi_F)$. The collision term acting on this function is

$$mk_BT\int\frac{d\varphi'}{2\pi}\,G\,[\cos(\varphi-\varphi_F)-\cos(\varphi'-\varphi_F)].$$

In the first part the $G_1$ term averages to zero over $\varphi'$. In the second part $G_0$ multiplies a cosine of zero average, and $G_1$ multiplies a product of a third and a first harmonic in $\varphi'$, which also averages to zero. What remains is $mk_BTG_0\cos(\varphi-\varphi_F)$. The function is reproduced, so the linear Boltzmann equation of this model is solved by the single rate

$$\frac1\tau=mk_BT\left[\frac{\Xi^2+A^2(0)/2}{C_L}+\frac{A^2(0)/2}{C_T}\right].\tag{14}$$

In SI units the right side is divided by $\hbar^3$. The rate does not depend on carrier energy or on the direction of the field. The contributions of the two couplings add, and the mobility is $\mu=e\tau/m$.

### Worked example

The parameters are round values of rough typical size for monolayer MoS$_2$ inside hexagonal boron nitride: $e_{11}=360$ pC/m, $\Xi=3.0$ eV, $C_L=130$ N/m, $C_T=50$ N/m, $\rho=3.1$ mg/m$^2$, $m=0.50$ electron masses, $\kappa=5.0$, $r_0=4.0$ nm and $T=100$ K. The surroundings are treated as isotropic and unbounded. For the opening numbers this requires about 300 nm of boron nitride on each side; with much thinner layers and vacuum beyond, the piezoelectric element at these wavevectors is larger and grows more slowly with $q$.

In SI form, $A(0)=e\,e_{11}/(2\varepsilon_0\kappa)$. With $\varepsilon_0=8.854$ pF/m,

$$A(0)=\frac{360}{2\times8.854\times5.0}\ \text{eV}=4.07\ \text{eV},$$

or 0.149 hartree. The piezoelectric coupling energy is thus somewhat larger than $\Xi$. The opening numbers follow from it. At $q=0.01$ nm$^{-1}$, $r_0q/\kappa=0.008$ and the ratio of the two matrix elements at $\theta=0$ is $4.066/(1.008\times3.0)=1.34$. At 0.04 nm$^{-1}$ the ratio is $4.066/(1.032\times3.0)=1.31$. The piezoelectric element grows by $2\times1.008/1.032=1.95$ instead of 2 because the layer's own polarization weakens it.

For the rate (14), $A^2(0)/2=8.27$ eV$^2$ and $\Xi^2=9.0$ eV$^2$. The bracket is

$$\frac{9.0+8.27}{130}+\frac{8.27}{50}=0.133+0.165=0.298\ \frac{\text{eV}^2}{\text{N/m}}.$$

The remaining factor $mk_BT/\hbar^3$ turns this into $1/\tau=4.10\times10^{12}$ s$^{-1}$, and the mobility is 857 cm$^2$/Vs. The deformation potential alone would give 3692 cm$^2$/Vs and the piezoelectric coupling alone 1117 cm$^2$/Vs. The TA branch supplies $0.165/0.298$, or 55 %, of the rate, although it has no deformation coupling here. Its smaller stiffness gives it a larger thermal amplitude.

An existing code for isotropic acoustic scattering can represent the leading law by effective deformation potentials: $\sqrt{9.0+8.27}=4.16$ eV for LA and $\sqrt{8.27}=2.88$ eV for TA. The value of $\Xi$ must then exclude the macroscopic piezoelectric field. If it was fitted to a total matrix element that contains this field, adding $A$ counts the field twice.

### How far the leading law reaches

A carrier of energy $k_BT$ has wavevector 0.336 nm$^{-1}$, and scattering through a right angle needs $q=\sqrt2\times0.336=0.476$ nm$^{-1}$. There $x=r_0q/\kappa=0.38$. Equation (10) gives a local exponent of 0.22, well below one half. The long-wave law is true as $q\to0$, but at the wavevectors that carry current at 100 K it is a coarse approximation.

To find the effect on the mobility, $A(q)$ is kept in the collision term with $q=2k|\sin[(\varphi'-\varphi)/2]|$. The rate then depends on energy, and the linear Boltzmann equation was solved numerically on 120 equally spaced directions at each energy. The mean drift velocity weights $\tau$ by $E(-df_0/dE)$, where $f_0\propto e^{-E/k_BT}$. With $s=E/k_BT$ the mobility is

$$\mu=\frac em\int_0^\infty s\,e^{-s}\,\tau(s)\,ds,$$

evaluated by a 12-point Gauss–Laguerre rule. The result is 1587 cm$^2$/Vs, or 1.85 times the leading-law value with all other parameters held fixed. At 300 K the same calculation gives 665 cm$^2$/Vs. The leading law, whose rate is proportional to $T$, would give $857/3=286$ cm$^2$/Vs. The discrepancy grows with temperature because hotter carriers exchange larger wavevectors, at which $A(q)$ is smaller. An implementation should keep the denominator $\kappa+r_0q$ unless thermal wavevectors are far below $\kappa/r_0$, here 1.25 nm$^{-1}$.

### Carriers and gates in the example

With two spins and two valleys the density of states is $D=2m/\pi$. The density $n=Dk_BT\ln(1+e^{\mu_c/k_BT})$ gives

$$\Pi=\frac{\partial n}{\partial\mu_c}=D\left(1-e^{-n/(Dk_BT)}\right).$$

At $n=10^{10}$ cm$^{-2}$ and 100 K, $q_s=0.021$ nm$^{-1}$, and (12) leaves 97 % of the potential at the typical wavevector. At $10^{12}$ cm$^{-2}$, $q_s=1.83$ nm$^{-1}$ and 26 % is left. The long-wave $\Pi$ is used here at a wavevector comparable to that of the carriers, so these are estimates of size. At the higher density $q_s$ exceeds $\kappa/r_0$, and the range (13) is empty. A gate 300 nm away matters below about 0.0017 nm$^{-1}$, which is far from the thermal range.

### Other neglected effects

Several further approximations can be sized at the typical wavevector or at carrier energy $k_BT$, as stated in each case. Scattering between valleys and the polar coupling to optical phonons are not included.

- **Finite thickness.** If the bound charge and the carrier are each spread evenly over a thickness $W$ in a uniform dielectric, without a separate $r_0$, the sheet potential is multiplied by the mean of $e^{-q|z-z'|}$, which is $\frac{2}{qW}[1-\frac{1-e^{-qW}}{qW}]$. For $W=0.6$ nm this is 0.91, a reduction of 9 % relative to the sheet.
- **Stiffening.** The wave's electrostatic energy adds to its elastic energy. The ratio is $\sigma\phi_0/(Cq^2u^2)=e_{11}qA(q)/C$ times the squared angular factor. It vanishes as $q\to0$, so it does not change the leading power. For TA waves it is at most 1.0 % at the typical wavevector.
- **Phonon energy.** The golden-rule out-rate of the leading law was also integrated numerically with phonon energies and Bose factors retained. At carrier energy $k_BT$ it is 0.994 of the elastic value.
- **Optical phonons.** A branch of energy 50 meV and constant coupling $D_0=30$ eV/nm, both rough values, has the absorption rate $mD_0^2N/(2\rho\omega)$. This is $6.1\times10^9$ s$^{-1}$ at 100 K and $3.4\times10^{11}$ s$^{-1}$ at 300 K. As a contribution to the momentum-relaxation rate it is negligible at the lower temperature. A carrier above 50 meV can also emit, at about $2.0\times10^{12}$ s$^{-1}$ at 100 K, which is no longer small.
- **Charged impurities.** Unscreened unit charges in the plane have $V=2\pi/[q(\kappa+r_0q)]$. In the Born approximation their momentum-relaxation rate is $n_im$ times the angular average of $(1-\cos\vartheta)V^2$, where $\vartheta$ is the scattering angle. For $n_i=10^{11}$ cm$^{-2}$ it is $8.4\times10^{13}$ s$^{-1}$ at energy $k_BT$. This value is far too large, because the Born approximation needs $m/(\kappa k)\ll1$ and the ratio is 5.6 here. At such a strength classical mechanics is the better guide. With $r_0$ neglected, a carrier of energy $E=k^2/(2m)$ and impact parameter $b$ is deflected by the angle $\vartheta$ given by $b=\cot(\vartheta/2)/(2\kappa E)$. The momentum-relaxation rate is then $n_i(k/m)\int_{-\pi}^{\pi}(1-\cos\vartheta)\,|db/d\vartheta|\,d\vartheta=2\pi n_i/(\kappa k)$. This is $8.2\times10^{12}$ s$^{-1}$, about twice the leading acoustic rate. Keeping $r_0$ leaves the classical rate unchanged for repulsive impurities and lowers it by about 15 % for attractive ones. It is only an estimate of size, since the closest approach in a head-on collision with a repulsive impurity, $1/(\kappa E)=33$ nm, is about the spacing of the impurities.

The mobility also presumes a weak field. In an acoustic collision of the leading law, with $A(0)$ in place of $A(q)$, a carrier of energy $E$ loses on average about $2mv^2(E/k_BT-1)$. With $A(q)$ kept the size is similar, and the point of zero loss lies somewhat below $k_BT$. In the leading law the loss vanishes at $E=k_BT$, where emission and absorption balance, and it is of order $2mv^2$ for carriers with about twice that energy. In a time $\tau$ the field supplies $mv_d^2$ at drift velocity $v_d$. If acoustic collisions alone carry the energy away, heating thus becomes important when $v_d$ is comparable to the sound velocity. With $v_T=4.02$ km/s and the mobility of 1587 cm$^2$/Vs, that happens near $2.5\times10^{-4}$ MV/cm. There the mean energy has risen by about 30 %. The 50 meV branch above removes much of the energy even at 100 K, because each emission carries off far more than an acoustic collision does. With it, the same rise needs a higher field, about $8\times10^{-4}$ MV/cm if collisions between carriers keep the distribution thermal. At such fields the carrier distribution must be calculated, with optical emission included.

### Relation to real devices

The parameters have the usual size for encapsulated MoS$_2$, but $\Xi$ and the effective dielectric constant are uncertain, and boron nitride is anisotropic. Real transistors at room temperature have mobilities of very roughly tens of cm$^2$/Vs, far below the 665 cm$^2$/Vs found here for acoustic phonons alone. The assumption most clearly broken in a working channel is the absence of carriers. At $10^{12}$ cm$^{-2}$ and 100 K, the estimate above multiplies a squared matrix element by $0.264^2=0.07$ if both couplings are screened, which would raise the acoustic-limited mobility by a factor of very roughly five to ten. Charged impurities act the other way. Without screening, the classical rate quoted above for a carrier of energy $k_BT$ corresponds to about $857\times4.1/8.2\approx430$ cm$^2$/Vs at 100 K, and a thermal average would be somewhat higher. The unscreened acoustic mobility is therefore a reference for a clean, nearly empty layer at temperatures low enough that optical phonons matter little, and it should not be used as a prediction for a channel in its conducting state.
